\section*{Mean Chord 4V/S and Surface Damping in a Metal Sphere, part 2}

The problem is how collisions with the wall damp the electron current in a small conducting sphere of radius $R$, volume $V$ and surface area $S$. The electrons have charge $-e$, density $n$, mass $m$, Fermi speed $v_F$ and Fermi energy $E_F$. The field inside is uniform and varies as $e^{-i\omega t}$, with $\omega$ the angular frequency. Formulas are in SI units.

Isotropic straight lines through the body have the mean chord
\begin{equation}
\langle \ell\rangle=\frac{4V}{S},\qquad \langle \ell\rangle=\frac{4R}{3}\ \text{for a sphere of radius }R ,
\label{chord}
\end{equation}
so electrons at the Fermi speed hit the wall at the mean rate
\begin{equation}
\nu=\frac{v_F S}{4V}=\frac{3v_F}{4R}.
\label{rate}
\end{equation}

The direction memory, averaged uniformly over positions and directions, is
\begin{equation}
C(t)=\langle\hat{\mathbf v}(0)\cdot\hat{\mathbf v}(t)\rangle,\qquad C(0)=1,
\end{equation}
where $\hat{\mathbf v}$ is the direction of the velocity. It gives the conductivity
\begin{equation}
\sigma(\omega)=e^2\,\frac{3n}{mv_F^2}\,\frac{v_F^2}{3}\int_0^\infty e^{i\omega t}C(t)\,dt
=\frac{ne^2}{m}\int_0^\infty e^{i\omega t}C(t)\,dt .
\label{kubo}
\end{equation}

At high frequency the surface damping rate is set by the initial slope, $\gamma_s=-C'(0^+)$. With $\chi$ the angle between the velocities before and after impact,
\begin{equation}
\gamma_s=\nu\,\langle 1-\cos\chi\rangle=
\begin{cases}
3v_F/(4R), & \text{specular wall},\\
13v_F/(12R), & \text{diffuse wall, cosine law}.
\end{cases}
\label{main}
\end{equation}
This assumes elastic walls, $\omega\gg v_F/R$ and $\hbar\omega\ll E_F$. Here $\gamma_s$ is the friction coefficient of the Drude equation of motion, and $\hbar\gamma_s$ is a contribution to a full width at half maximum.

The cosine of the angle of incidence is $\mu$, with density $2\mu$ on $(0,1)$ per impact. A chord of the sphere has length $\ell=2R\mu$, and a specular impact has $\cos\chi=1-2\mu^2$. A "billiard" below is a numerical simulation of electron orbits in the sphere.

\subsection{Response of the specular sphere at any frequency}

On one orbit the time between impacts is $T=2R\mu/v_F$. The velocity stays in one plane and turns by $\delta=2\arcsin\mu$ at each impact, since $\cos\delta=1-2\mu^2$. After $N$ impacts the direction product is the real part of $z^N$, with $z=e^{i\delta}$.

Let bulk scattering multiply $C$ by $e^{-\gamma_bt}$. This drops the memory that survives a bulk collision through the electron's position. That memory needs a bulk and a wall collision, so it does not alter the initial slope. It does matter when $\omega$ is comparable with $v_F/R$ or smaller and bulk scattering is appreciable: a closed sphere carries no steady current even with bulk scattering, whereas the simplified kernel then gives one. Put $s=\gamma_b-i\omega$ and $q=e^{-sT}$. If the first impact comes at time $\tau$, the successive straight segments give
\begin{equation}
\frac{1-e^{-s\tau}}s+\sum_{k=1}^{\infty}z^k e^{-s\tau}q^{k-1}\frac{1-q}s
=\frac1s-\frac{e^{-s\tau}}s\left[1-\frac{z(1-q)}{1-zq}\right].
\end{equation}
The bracket equals $(1-z)/(1-zq)$. The starting point is uniform along the chord, so $e^{-s\tau}$ averages to $(1-q)/(sT)$, and
\begin{equation}
K_z=\frac1s-\frac{(1-q)(1-z)}{s^2T(1-zq)} .
\end{equation}
Phase space weights each chord by its length as well as by $2\mu$, which normalizes to $3\mu^2$. With $z^*$ the complex conjugate of $z$, while $q$ is unchanged,
\begin{equation}
K(s)=\int_0^1 3\mu^2\,\tfrac12\left(K_z+K_{z^*}\right)d\mu,\qquad
\sigma=\frac{ne^2}{m}K .
\label{kernel}
\end{equation}
An effective surface damping follows from $\gamma_{\rm eff}=\mathrm{Re}(1/K)-\gamma_b$.

For large positive $s$, $q\to0$ and the coefficient of $-1/s^2$ is
\begin{equation}
\int_0^1 3\mu^2\,\frac{2\mu^2v_F}{2R\mu}\,d\mu=\frac{3v_F}{4R},
\end{equation}
in agreement with the initial slope. At $\omega R/v_F=200.3$ and $\gamma_bR/v_F=1$, (\ref{kernel}) gives $\gamma_{\rm eff}=0.7520\,v_F/R$, within the required 1\% of the limit. At $s=v_F/R$ it gives $K=0.3448\,R/v_F$; a billiard gave $0.3466$, inside the allowed difference of $0.006$.

At low frequency the Drude picture fails. For small $s$ an expansion gives $K_z\to T(1+z)/[2(1-z)]$. Since $(1+z)/(1-z)=i\cot(\delta/2)$, this is imaginary and cancels against $K_{z^*}$. Without bulk scattering a closed sphere therefore has $K(0)=0$: it carries no steady current. In a numerical quadrature of (\ref{kernel}), keep $\gamma_b>0$, because $1-zq$ can vanish on the real frequency axis when $\gamma_b=0$.

\subsection{Absorption width}

At high frequency the initial slopes add, so $\Gamma=\gamma_b+\gamma_s$. Let $\epsilon_b$ and $\epsilon_h$ be the real permittivities of the background lattice and the host, and let $\omega_p^2=ne^2/(\epsilon_0m)$. The particle has $\epsilon=\epsilon_b-\omega_p^2/[\omega(\omega+i\Gamma)]$. With
\begin{equation}
\omega_0^2=\frac{\omega_p^2}{\epsilon_b+2\epsilon_h},
\end{equation}
the resonant denominator of a small sphere in a quasistatic field obeys
\begin{equation}
\frac1{\epsilon+2\epsilon_h}=\frac1{\epsilon_b+2\epsilon_h}\left[1+\frac{\omega_0^2}{\omega^2-\omega_0^2+i\omega\Gamma}\right].
\end{equation}
Absorption is proportional to $\omega\,\mathrm{Im}[(\epsilon-\epsilon_h)/(\epsilon+2\epsilon_h)]$. Since the fraction is $1-3\epsilon_h/(\epsilon+2\epsilon_h)$, the line shape is
\begin{equation}
\frac{\omega^2\Gamma}{(\omega^2-\omega_0^2)^2+\omega^2\Gamma^2}.
\end{equation}
It falls to half its peak where $\omega^2-\omega_0^2=\pm\omega\Gamma$. The positive roots are $\sqrt{\omega_0^2+\Gamma^2/4}\pm\Gamma/2$, so the full width is $\Gamma$ for constant $\Gamma$.

\subsection{Correction for finite photon energy}

The classical wall requires $\hbar\omega\ll E_F$. To find the correction, take a slab of width $L$ with hard walls and the field normal to them. Its standing waves have $k=\pi j/L$, with $j=1,2,\ldots$ For odd $j+j'$ the momentum matrix element is
\begin{equation}
|p_{jj'}|=\frac{4\hbar jj'}{L|j^2-j'^2|}=\frac{2\hbar^2kk'}{mL\omega},
\end{equation}
where the second form uses energy conservation; for even $j+j'$ it vanishes. With occupations $f_i$ and $f_f$ of the initial and final states, the golden rule gives, for volume $\mathcal V$,
\begin{equation}
\mathrm{Re}\,\sigma=\frac{\pi e^2}{m^2\omega\mathcal V}\sum_{i,f}(f_i-f_f)|p_{if}|^2\delta(E_f-E_i-\hbar\omega).
\end{equation}
Motion parallel to the wall is conserved and supplies $m/(\pi\hbar^2)$ states per area and energy. Half of all pairs $(j,j')$ have odd sum. Replacing the level sums by integrals gives
\begin{equation}
\mathrm{Re}\,\sigma=\frac{4e^2}{\pi^2\hbar^4\omega^3L}\int_{E_m}^{E_F}\!dE\int_0^E\!dE_z\sqrt{E_z(E_z+\hbar\omega)},
\end{equation}
with $E_m=\max(0,E_F-\hbar\omega)$. For small $\omega$ the double integral is $\hbar\omega E_F^2/2$, which yields the classical slab damping $3v_F/(2L)$. The ratio to that limit, with $\nu_q=\hbar\omega/E_F$, is
\begin{equation}
g(\nu_q)=\frac2{\nu_q}\int_{\max(0,1-\nu_q)}^1\!dx\int_0^x\!\sqrt{y(y+\nu_q)}\,dy .
\label{quantum}
\end{equation}
On a large sphere each wall element acts as a flat wall driven by the normal field, so the specular rate becomes $g\nu$.

\subsection{Worked example: doped In$_2$O$_3$}

Tin-doped indium oxide nanocrystals hold a degenerate electron gas. Take rough typical values: $R=10$ nm, $n=10^{21}$ cm$^{-3}$, $m=0.40$ electron masses, mobility $\mu_b=40$ cm$^2$/(V\,s), $\epsilon_b=4$, $\epsilon_h=2$ and temperature 300 K. The Fermi wave number $(3\pi^2n)^{1/3}=3.094$ nm$^{-1}$ gives $v_F=8.954\times10^5$ m/s and $E_F=0.912$ eV. The mean chord is 13.33 nm, so
\begin{equation}
\gamma_s=\frac{8.954\times10^5\ \mathrm{m/s}}{13.33\times10^{-9}\ \mathrm m}\simeq6.72\times10^{13}\ \mathrm{s^{-1}},\qquad \hbar\gamma_s=44.2\ \mathrm{meV}.
\end{equation}
The bulk rate $e/(m\mu_b)$ gives 72.4 meV. The sum is 116.6 meV. An absorption curve computed with this constant damping has the same full width, which checks the line-shape algebra but not the damping itself. With the other parameters fixed, the surface part is 88.4 meV at 5 nm and 22.1 meV at 20 nm. The unscreened plasma energy $\hbar\omega_p$ is 1.857 eV, and the resonance energy $\hbar\omega_0=\hbar\omega_p/\sqrt8$, computed before rounding, is 0.656 eV.

The neglected effects, each taken alone, are:
\begin{itemize}
\item Diffuse walls raise the surface width to 63.8 meV.
\item At resonance $\nu_q=0.720$, which is not small. Equation (\ref{quantum}) gives $g=0.762$ and, in the flat-wall estimate, a specular width of $0.762\times44.2=33.7$ meV. A sum over discrete levels of a slab with $k_FL=300\pi$, where $k_F$ is the Fermi wave number, gave 0.764, within the required 3\%. The sphere itself has only $k_FR=31$. Its curvature and discrete levels change the factor by an amount that depends on frequency and level broadening. For levels broadened by only 10 to 30 meV the change reaches tens of percent at some frequencies. With the bulk damping of this example, a hard-wall sphere holding the same number of electrons gives about 0.78 at resonance and stays within about 10\% of the flat-wall value for $\nu_q$ between 0.5 and 0.9.
\item Surface depletion shrinks the conducting core. For a planar layer emptied of electrons, a potential drop $\Phi$ corresponds to the depth $d=\sqrt{2\epsilon_0\epsilon_s\Phi/(en)}$, and at fixed core density the rate rises by the factor $R/(R-d)$. With $\Phi=0.5$ V and static permittivity $\epsilon_s=9$ these are 0.71 nm and 1.076. This drop is less than $E_F/e$, so such a layer would keep some of its electrons; the two numbers indicate only the scale of the effect.
\item At $\omega R/v_F=11.14$ the finite-frequency factor from (\ref{kernel}) is 1.023; the memory dropped after bulk collisions changes it by less than 0.01. With the same bulk damping (\ref{kernel}) gives 1.51 at $\omega R/v_F=1$, but there the dropped memory is essential and this number should not be used as a physical correction.
\item Temperature raises the rate by about 0.13\%, since $k_BT/E_F=0.028$.
\end{itemize}

Band curvature also matters. In the band $E(1+\alpha E)=\hbar^2k^2/(2m_0)$, with $\alpha$ a constant and $m_0$ the band-edge mass, the mass at the Fermi level is $m=m_0(1+2\alpha E_F)$. For $m_0=0.20$ electron masses and the same $m$, $E_F$ becomes 1.215 eV. The classical rate is unchanged, because $v_F=\hbar k_F/m$; $\nu_q$ falls to 0.540. Equation (\ref{quantum}) was derived for a parabolic band, so no corrected width is quoted. The mean orbital level spacing, 0.290 meV, is far below the linewidth, but the levels of a perfect sphere are bunched by degeneracy and restricted by selection rules, so this alone does not make its spectrum smooth. The host wave number times $R$ is 0.047, which supports the quasistatic treatment.

Set beside real doped-oxide nanocrystals, the chosen density is towards the high end and the radius is towards the large end. Their walls need be neither smooth nor hard, and the photon energy is comparable with $E_F$. Of the effects estimated here, diffuse scattering and finite photon energy move the surface width most: up by 44\% for diffuse walls, down by 24\% for finite photon energy in the flat-wall estimate. The use of a steady-current mobility at the resonance frequency is a further assumption. The model also omits the variation of the self-consistent field near the wall and the spill-out of electrons; their effect has not been estimated. The value 44.2 meV is therefore a classical reference, not a predicted linewidth for a particular sample. The numerical output lists the remaining intermediate values.

\section*{Table of computed values}
\begin{verbatim}
Box 1x2x3: sampled chord 1.0908, 4V/S 1.0909
Box: sampled shadow 5.505, S/4 5.500
Ellipsoid semi-axes: 1.0, 1.5, 2.5
Ellipsoid: sampled 1.8667, 4V/S 1.8648
Sphere collision rate, billiard: 0.7494 v/R
Sphere specular damping, billiard: 0.752 v/R
Sphere diffuse damping, billiard: 1.093 v/R
Interior point to wall, mean: 0.749 R
Chord through interior point, mean: 1.499 R
Chord, uniform solid angle at wall: 1.000 R
Kernel at s=v/R: formula 0.3448 R/v
Kernel at s=v/R: billiard 0.3466 R/v
Damping at omega=200.3 v/R: 0.7520 v/R
Radius: 10.0 nm
Electron density: 1.00e+21 cm^-3
Effective mass: 0.40 m_e
Bulk mobility: 40.0 cm2/Vs
Permittivities: background 4.0, host 2.0
Temperature: 300 K
Fermi wave number: 3.094 nm^-1
Fermi velocity: 8.954e+05 m/s
Fermi energy, parabolic: 0.912 eV
Mean chord: 13.33 nm
Surface damping rate: 6.715e+13 s^-1
Surface width: 44.2 meV
Bulk damping rate: 1.099e+14 s^-1
Bulk width: 72.4 meV
Bulk mean free path: 8.15 nm
Sum of widths: 116.6 meV
Absorption FWHM, numerical: 116.6 meV
Plasma energy, unscreened: 1.857 eV
Sphere resonance energy: 0.656 eV
Surface width at R = 5 nm: 88.4 meV
Surface width at R = 20 nm: 22.1 meV
Diffuse-wall width: 63.8 meV
omega R/v_F at resonance: 11.14
Finite-frequency factor at resonance: 1.0228
Same factor at omega R/v_F = 1: 1.509
Photon energy / Fermi energy: 0.720
Quantum wall factor, integral: 0.7616
Quantum wall factor, slab levels: 0.7643
kT / Fermi energy: 0.0284
Thermal factor: 1.00132
Band-edge mass for Kane estimate: 0.20 m_e
Fermi energy, Kane band: 1.215 eV
Photon / Kane Fermi energy: 0.540
Surface barrier: 0.50 eV, static eps 9.0
Depletion depth, planar estimate: 0.71 nm
Depletion factor R/(R-d): 1.076
Electrons in sphere: 4189
Mean orbital level spacing: 0.290 meV
Retardation parameter kR in host: 0.0470
\end{verbatim}
